\section*{The quadratic band and the $T^2$ resistivity below the umklapp threshold}

Below the umklapp threshold, electron--electron collisions add no $T^2$ term to the resistivity if the band is quadratic. We locate the step that uses this assumption, derive the first correction without it, and evaluate that correction for a one-band model of dilute n-SrTiO$_3$. Answer each question before reading on.

\subsection*{Premises}

Take one spin-degenerate band on a simple cubic lattice of constant $a$, holding electrons of charge $-e$ at density $n$. Near its minimum the band is $\varepsilon=\hbar^2k^2/2m$, and we define $k_F=(3\pi^2n)^{1/3}$, $v_F=\hbar k_F/m$ and $E_F=\hbar^2k_F^2/2m$. Impurities relax the current in a time $\tau$ that is independent of energy and temperature. We use the Boltzmann equation, with $E_F\tau/\hbar\gg1$ and $k_BT\ll E_F$. Electrons of opposite spin scatter through a constant matrix element $U$, treated by the golden rule. Its product with the density of states per spin is
\begin{equation}
g=\frac{Umk_F}{2\pi^2\hbar^2}.
\end{equation}
For a collision $1+2\to3+4$ and any quantity $\phi$, write $\Delta\phi=\phi_1+\phi_2-\phi_3-\phi_4$.

\paragraph{Predict.} The lattice allows $\Delta\mathbf k$ to equal a reciprocal lattice vector $\mathbf G$. What density is needed for $\mathbf G\neq0$ when all four states lie on the Fermi sphere?

\medskip
Four vectors of length $k_F$ give $|\Delta\mathbf k|\le4k_F$, and the shortest nonzero $\mathbf G$ has length $2\pi/a$. Umklapp scattering therefore requires
\begin{equation}
4k_F\ge\frac{2\pi}{a},\qquad\text{that is,}\qquad n\ge n_u=\frac{\pi}{24a^3}.
\end{equation}
We take $n\ll n_u$ and keep the collisions with $\Delta\mathbf k=0$.

\subsection*{Where the assumption enters}

Let $f$ be the Fermi function and $f'=\partial f/\partial\varepsilon$. In a field $\mathcal E$ along $x$, write the change of the distribution as $e\mathcal Ef'\phi$. The linearized Boltzmann equation and the conductivity are
\begin{equation}
v_x=\frac{\phi}{\tau}+C\phi,\qquad \sigma=e^2(v_x,\phi),
\end{equation}
where $C$ is the electron--electron collision operator and
\begin{equation}
(\phi,\chi)=2\int\frac{d^3k}{(2\pi)^3}\,(-f')\,\phi\chi .
\end{equation}
The golden rule gives
\begin{equation}\label{eq:form}
(\phi,C\phi)=\frac{\pi U^2}{\hbar k_BT}\int\frac{d^3k_1\,d^3k_2\,d^3k_3}{(2\pi)^9}\,
f_1f_2(1-f_3)(1-f_4)\,\delta(\Delta\varepsilon)\,(\Delta\phi)^2 .
\end{equation}
The prefactor combines $2\pi U^2/\hbar$, a factor 2 for spin, $1/k_BT$ from linearization, and $1/4$ from symmetrizing over the four states.

Let impurity scattering dominate. To first order in $C$ we have $\phi=\tau v_x-\tau^2Cv_x$, and inverting $\sigma$ gives
\begin{equation}\label{eq:rho}
\rho=\rho_i+\rho_{ee},\qquad
\rho_i=\frac{1}{e^2\tau\,(v_x,v_x)},\qquad
\rho_{ee}=\frac{(v_x,Cv_x)}{e^2\,(v_x,v_x)^2}.
\end{equation}

\paragraph{Predict.} What is $\rho_{ee}$ for a quadratic band?

\medskip
By Eq.~\eqref{eq:form}, each collision is weighted by $(\Delta v_x)^2$. A quadratic band has $\mathbf v=\hbar\mathbf k/m$, so $\Delta\mathbf k=0$ implies $\Delta\mathbf v=0$ and $\rho_{ee}=0$. The assumption enters here: it turns conservation of wave vector into conservation of current.

\subsection*{The factor that multiplies the weight}

At leading order in $k_BT/E_F$, the integral in Eq.~\eqref{eq:form} separates into an energy integral and an integral over four points of the Fermi surface. Put $y=(\varepsilon_1+\varepsilon_2-2\mu)/k_BT$, with $\mu$ the chemical potential. At fixed $y$ the incoming pair contributes $k_BTy/(\mathrm e^y-1)$ and the outgoing pair $k_BTy/(1-\mathrm e^{-y})$. The energy integral is thus
\begin{equation}
(k_BT)^3\int_{-\infty}^{\infty}\frac{y^2\,dy}{4\sinh^2(y/2)}=\frac{2\pi^2}{3}(k_BT)^3 .
\end{equation}
Together with the prefactor $1/k_BT$, this produces the power $T^2$.

On the Fermi sphere, pairs of total wave vector $\mathbf P$ lie on a ring around $\mathbf P$. With $k'=|\mathbf P-\mathbf k|$, the volume element integrated around the ring is $2\pi kk'\,dk\,dk'/P$. For $P<2k_F$ the ring has weight
\begin{equation}
J(P)=\int d^3k\,\delta(\varepsilon_{\mathbf k}-E_F)\,\delta(\varepsilon_{\mathbf P-\mathbf k}-E_F)=\frac{2\pi m^2}{\hbar^4P}.
\end{equation}
Both pairs carry this weight, so the surface integral without $(\Delta v_x)^2$ is
\begin{equation}
\int\frac{d^3P}{(2\pi)^9}\,J^2=\frac{m^4k_F}{16\pi^6\hbar^8}.
\end{equation}
The factor $P^2$ in $d^3P$ cancels the $1/P^2$ in $J^2$. Hence $u=P/2k_F$ is uniform on $[0,1]$. The direction of $\mathbf P$ and the azimuths $\psi,\psi'$ of the two pairs on the ring are uniform and independent. Denote the average over these variables by $\langle\cdots\rangle$. Using $(v_x,v_x)=n/m$, we obtain
\begin{equation}\label{eq:w}
\rho_{ee}=\frac{m}{ne^2}\,w\,\Gamma_0,\qquad
\Gamma_0=\frac{\pi^3g^2(k_BT)^2}{3\hbar E_F},\qquad
w=\frac{\langle(\Delta v_x)^2\rangle}{4v_F^2/3}.
\end{equation}
The four squares in $(\Delta v_x)^2$, without the cross terms, would give $w=1$. Thus $\Gamma_0$ is the thermally averaged collision rate, and $w$ measures how effectively collisions relax the current. The premise that impurities dominate means $\Gamma_0\tau\ll1$.

\subsection*{Dropping the assumption}

\paragraph{Predict.} Does an isotropic $k^4$ term in the band restore the $T^2$ term in $\rho_{ee}$?

\medskip
It does not. On the Fermi sphere of an isotropic band, $\mathbf v$ is still a fixed multiple of $\mathbf k$, so $w=0$. We need anisotropy, and assume the nearest-neighbor band
\begin{equation}\label{eq:band}
\varepsilon=\frac{\hbar^2}{ma^2}\sum_{j=x,y,z}(1-\cos k_ja),\qquad
v_x=\frac{\hbar}{m}\left(k_x-\frac{a^2k_x^3}{6}+\cdots\right).
\end{equation}

\paragraph{Predict.} Which power of $k_Fa$ leads in $w$? Must the distortion of the Fermi surface be included to find its coefficient?

\medskip
The linear term cancels whenever $\Delta\mathbf k=0$, whatever the shape of the surface. This leaves
\begin{equation}
\Delta v_x=-\frac{\hbar a^2}{6m}\,\Delta(k_x^3),
\end{equation}
so $w$ begins at $(k_Fa)^4$. The distortion of the surface and the next term of $v_x$ each bring a further factor $(k_Fa)^2$. The leading coefficient therefore follows from the spherical average in Eq.~\eqref{eq:w}.

Write $\mathbf k_{1,2}=\mathbf P/2\pm\mathbf p$ and $\mathbf k_{3,4}=\mathbf P/2\pm\mathbf p'$. Expanding the cubes gives
\begin{equation}
\Delta(k_x^3)=3P_x\,(p_x^2-p_x'^2).
\end{equation}
The vectors $\mathbf p$ and $\mathbf p'$ are perpendicular to $\mathbf P$ and have length $k_F\sqrt{1-u^2}$. Let $c$ be the cosine of the angle between $\mathbf P$ and the $x$ axis; it is uniform on $[-1,1]$. Then $P_x=2k_Fuc$ and $p_x=k_F\sqrt{(1-u^2)(1-c^2)}\cos\psi$, and likewise for $p_x'$ with $\psi'$. Hence
\begin{equation}
\Delta(k_x^3)=6k_F^3\,u(1-u^2)\,c(1-c^2)\,(\cos^2\psi-\cos^2\psi').
\end{equation}

\paragraph{Predict.} The average of the square splits into three factors. Evaluate them.

\medskip
The factors for $u$ and $c$ each equal $\int_0^1u^2(1-u^2)^2\,du=8/105$, and the azimuths give $1/4$. Therefore $\langle[\Delta(k_x^3)]^2\rangle=(8/35)^2k_F^6$, and the first correction is
\begin{equation}\label{eq:result}
w=\frac{4}{3675}(k_Fa)^4,\qquad
\rho_{ee}=AT^2,\qquad
A=w\,\frac{\pi^3g^2mk_B^2}{3ne^2\hbar E_F}.
\end{equation}
A $T^2$ term appears without umklapp scattering. At fixed $U$, $m$ and $a$, the ratio $g^2/E_F$ is independent of density, so $A\propto n^{1/3}$.

\paragraph{Predict.} Is $AT^2$ the whole temperature dependence that the new band introduces into Eq.~\eqref{eq:rho}?

\medskip
No: $\rho_i$ changes too. Integration by parts, Eq.~\eqref{eq:band} and cubic symmetry give
\begin{equation}
(v_x,v_x)=\frac nm\left(1-\frac{ma^2\bar\varepsilon}{3\hbar^2}\right),
\end{equation}
where $\bar\varepsilon$ is the mean energy per electron. By the Sommerfeld expansion at fixed $n$, heating raises $\bar\varepsilon$ by $\pi^2(k_BT)^2/4E_F$. With $\rho_0=m/ne^2\tau$, the leading thermal change $\delta\rho_i$ obeys
\begin{equation}\label{eq:imp}
\frac{\delta\rho_i}{\rho_0}=\frac{\pi^2}{24}(k_Fa)^2\left(\frac{k_BT}{E_F}\right)^2,\qquad
\frac{\rho_{ee}}{\delta\rho_i}=\frac{32\pi}{3675}\,g^2(k_Fa)^2\,\frac{E_F\tau}{\hbar}.
\end{equation}
The two terms are distinguished by their dependence on the impurities: $\delta\rho_i\propto1/\tau$, whereas $\rho_{ee}$ is independent of $\tau$.

\subsection*{Size in a model of dilute n-SrTiO$_3$}

Use the compiled room-temperature lattice constant of SrTiO$_3$, $a=3.905$~\AA\ (Zhang 2017), and take $n=10^{18}\,\mathrm{cm^{-3}}$ and $T=1$~K. The single band of Eq.~\eqref{eq:band} is assumed, as are the parameters $m=2\,m_e$, $g=0.3$ and $\tau=5$~ps. The results below belong to this model.

For a Fermi sphere the threshold is $n_u=2.20 \times 10^{21}\,\mathrm{cm^{-3}}$, more than a thousand times $n$, and $E_F=1.82$~meV. The remaining premises are met with $k_BT/E_F=0.047$, $E_F\tau/\hbar=13.8$, $\Gamma_0\tau=0.029$ and $k_Fa=0.121$.

\paragraph{Predict.} Which of $m$, $g$ and $\tau$ affect $w$?

\medskip
None does: Eq.~\eqref{eq:result} fixes $w$ through $na^3$, giving $w=2.32 \times 10^{-7}$. Setting $w=1$ would give the coefficient $4.09 \times 10^{-5}\,\Omega\,\mathrm{cm\,K^{-2}}$, whereas the derived coefficient is
\begin{equation}
A=9.47 \times 10^{-12}\,\Omega\,\mathrm{cm\,K^{-2}}.
\end{equation}
Relative to $\rho_0=0.00142\,\Omega\,\mathrm{cm}$, the collision term is $\rho_{ee}/\rho_0=6.7 \times 10^{-9}$, and Eq.~\eqref{eq:imp} gives $\delta\rho_i/\rho_0=1.3 \times 10^{-5}$.

Replacing the quadratic band by the anisotropic band of Eq.~\eqref{eq:band} thus gives a positive $T^2$ term in $\rho_{ee}$. In this model it corresponds to a current relaxation rate below a millionth of the collision rate, and it is less than a hundredth of the thermal change in the impurity resistivity.